# Choosing offset charges and voltage range for simulated tunnel-junction arrays: test program

```python
"""Threshold voltage of a disordered one-dimensional tunnel-junction array.

Result under test: with random offset charges and small junction capacitance
the mean zero-temperature threshold voltage V_T grows linearly with the
number of islands N.  For vanishing
junction capacitance V_T is a sum of N independent uniform variables (0,1].
At small finite junction capacitance the mean V_T lies between two linear
bounds.

Units: e = Cg = R = 1 (Cg: island-to-ground capacitance, R: junction
resistance).  Voltage unit e/Cg, time unit R*Cg, current unit e/(R*Cg).
c      junction capacitance divided by Cg
q      offset charges of the islands;  V  voltage of left lead (right lead: 0)
P      inverse capacitance matrix, padded with zeros for the two leads
drop   potential drop across each of the N+1 junctions, left minus right
kappa  drop above which a forward hop lowers the free energy
K      decrease of all drops caused by one forward hop
s      derivative of the drops with respect to V
"""
import itertools
import numpy as np
from scipy import constants

TOL = 1e-10   # energies closer to zero than this count as marginal


def build(n, c):
    cap = (1 + 2*c)*np.eye(n) - c*(np.eye(n, k=1) + np.eye(n, k=-1))
    P = np.zeros((n + 2, n + 2))
    P[1:-1, 1:-1] = np.linalg.inv(cap)
    K = P[:-1, :-1] - P[1:, :-1] - P[:-1, 1:] + P[1:, 1:]
    unit = c*P[:, 1]
    unit[0] = 1.0
    return P, K, np.diag(K)/2, -np.diff(unit), cap


def drops_from_charges(model, Q, V):
    P, s = model[0], model[3]
    return -np.diff(P[:, 1:-1] @ Q) + V*s


def kmc(model, drop, crossed, rng, max_hops, stop_if_all_crossed=False):
    """Kinetic Monte Carlo; drop and crossed are updated in place."""
    K, kappa = model[1], model[2]
    time, backward = 0.0, 0
    for hop in range(max_hops):
        rate = np.abs(drop) - kappa
        rate[rate < TOL] = 0.0
        cumulative = rate.cumsum()
        total = cumulative[-1]
        if total == 0.0:
            return "static", time, hop, backward
        time += rng.standard_exponential()/total
        j = int(cumulative.searchsorted(rng.random()*total, side="right"))
        if drop[j] > 0:
            drop -= K[j]
            crossed[j] += 1
            if stop_if_all_crossed and crossed[j] == 1 and crossed.min() >= 1:
                return "conducting", time, hop + 1, backward
        else:
            drop += K[j]
            crossed[j] -= 1
            backward += 1
    return "running", time, max_hops, backward


def threshold(model, q, rng):
    """Raise V from one marginal hop to the next until conduction starts."""
    K, kappa, s = model[1], model[2], model[3]
    drop = drops_from_charges(model, q, 0.0)
    status = kmc(model, drop, np.zeros(len(s), int), rng, 100000)[0]
    assert status == "static"
    active = np.flatnonzero(s > 1e-12)
    V, hops, backward = 0.0, 0, 0
    while True:
        needed = (kappa[active] - drop[active])/s[active]
        best = int(np.argmin(needed))
        V += needed[best]
        drop += needed[best]*s
        j = active[best]
        drop -= K[j]
        crossed = np.zeros(len(s), int)
        crossed[j] = 1
        status, _, h, b = kmc(model, drop, crossed, rng, 1000000, True)
        hops += h + 1
        backward += b
        assert status != "running"
        if status == "conducting":
            return V, hops, backward


def largest(q, bound):
    """Largest value q + integer that does not exceed bound."""
    return q + np.floor(bound - q)


def threshold_zero_c(q):
    Q = largest(q[-1], 0.5)
    for offset in q[-2::-1]:
        Q = largest(offset, Q + 1.0)
    return Q + 0.5


rng = np.random.default_rng(12345)
c = 0.1

# Hop energies from capacitor energies and source work
model = build(4, c)
cap, kappa = model[4], model[2]
V = 1.7
Q = rng.uniform(-0.5, 0.5, 4) + rng.integers(-2, 3, 4)


def free_energy(charge, through_first):
    source = charge.copy()
    source[0] += c*V
    phi = np.concatenate(([V], np.linalg.solve(cap, source), [0.0]))
    stored = 0.5*c*np.sum(np.diff(phi)**2) + 0.5*np.sum(phi[1:-1]**2)
    return stored - V*(c*(V - phi[1]) + through_first)


drop = drops_from_charges(model, Q, V)
energy_error = 0.0
for j in range(5):
    for sign in (1, -1):
        new = Q.copy()
        if j > 0:
            new[j - 1] -= sign
        if j < 4:
            new[j] += sign
        change = free_energy(new, sign*(j == 0)) - free_energy(Q, 0)
        energy_error = max(energy_error, abs(change - kappa[j] + sign*drop[j]))
assert energy_error < 1e-11

# Monotone coupling: forward hops encourage forward hops elsewhere
for test_c in (0.0, 0.1, 1.0, 5.0):
    K = build(12, test_c)[1]
    assert np.max(K - np.diag(np.diag(K))) < 1e-12
    assert np.max(np.abs(K.sum(axis=1))) < 1e-12

# Incremental updates against a fresh solution after many hops
n = 40
model = build(n, c)
q = rng.uniform(-0.5, 0.5, n)
V = 30.0
drop = drops_from_charges(model, q, V)
m = np.zeros(n + 1, int)
update_hops = kmc(model, drop, m, rng, 20000)[2]
source = q + m[:-1] - m[1:]
source[0] += c*V
phi = np.concatenate(([V], np.linalg.solve(model[4], source), [0.0]))
update_error = np.max(np.abs(drop + np.diff(phi)))
assert update_hops == 20000 and update_error < 1e-9

# Monte Carlo current against the stationary master equation, two islands
model2 = build(2, c)
q2, V2 = np.array([0.2, -0.3]), 2.5
states = list(itertools.product(range(-4, 6), repeat=2))
index = {state: k for k, state in enumerate(states)}
W = np.zeros((len(states), len(states)))
first_flow = np.zeros(len(states))
moves = ((1, 0), (-1, 1), (0, -1))
for state, k in index.items():
    d = drops_from_charges(model2, q2 + np.array(state), V2)
    for j, move in enumerate(moves):
        for sign in (1, -1):
            rate = max(sign*d[j] - model2[2][j], 0.0)
            target = (state[0] + sign*move[0], state[1] + sign*move[1])
            if target in index:
                W[index[target], k] += rate
                W[k, k] -= rate
                if j == 0:
                    first_flow[k] += sign*rate
A = np.vstack((W, np.ones(len(states))))
b = np.zeros(len(states) + 1)
b[-1] = 1.0
prob = np.linalg.lstsq(A, b, rcond=None)[0]
assert np.max(np.abs(A @ prob - b)) < 1e-9 and prob.min() > -1e-9
current_master = first_flow @ prob
drop = drops_from_charges(model2, q2, V2)
m = np.zeros(3, int)
elapsed = kmc(model2, drop, m, rng, 60000)[1]
current_kmc = m.mean()/elapsed
assert abs(current_kmc/current_master - 1) < 0.03

# Threshold search against enumeration of all charge states, four islands
model4 = build(4, c)
integers = np.array(list(itertools.product(range(-3, 7), repeat=4))).T
enumeration_error = 0.0
for _ in range(6):
    q = rng.uniform(-0.5, 0.5, 4)
    d0 = -np.diff(model4[0][:, 1:-1] @ (integers + q[:, None]), axis=0)
    limit = (model4[2][:, None] - d0)/model4[3][:, None]
    exact = limit.min(axis=0).max()
    found = threshold(model4, q, rng)[0]
    again = threshold(model4, q, np.random.default_rng(77))[0]
    enumeration_error = max(enumeration_error, abs(found - exact),
                            abs(again - exact))
assert enumeration_error < 1e-7

# Vanishing junction capacitance: search against the explicit sum, statistics
model0 = build(12, 0.0)
zero_c_error = 0.0
for _ in range(6):
    q = rng.uniform(-0.5, 0.5, 12)
    zero_c_error = max(zero_c_error, abs(threshold(model0, q, rng)[0]
                                         - threshold_zero_c(q)))
assert zero_c_error < 1e-8
many = threshold_zero_c(rng.uniform(-0.5, 0.5, (40, 40000)))
assert abs(many.mean() - 20.0) < 0.05
assert abs(many.var()/(40/12) - 1) < 0.04

# Clean arrays at nonzero junction capacitance: no growth with length
clean = [threshold(build(n, c), np.zeros(n), rng)[0] for n in (4, 8)]
clean_formula = build(8, c)[2][0]/build(8, c)[3][0]
assert abs(clean[1] - clean[0]) < 1e-5
assert abs(clean[1] - clean_formula) < 1e-7

# Disordered ensemble; short arrays use the offsets nearest the right lead
lengths = (5, 10, 20, 40)
samples = 50
models = {n: build(n, c) for n in lengths}
VT = np.zeros((samples, len(lengths)))
low = np.zeros_like(VT)
hops = np.zeros_like(VT)
total_backward = 0
offsets = rng.uniform(-0.5, 0.5, (samples, max(lengths)))
for a in range(samples):
    for k, n in enumerate(lengths):
        mod = models[n]
        q = offsets[a, -n:]
        VT[a, k], hops[a, k], back = threshold(mod, q, rng)
        total_backward += back
        step = mod[2][1:-1].min()
        Q = np.zeros(n)
        Q[-1] = largest(q[-1], 0.0)
        for i in range(n - 2, -1, -1):
            Q[i] = largest(q[i], Q[i + 1] + step)
        low[a, k] = Q[0]
        barrier = drops_from_charges(mod, Q, Q[0])
        assert np.all(barrier <= mod[2] + 1e-10)
        assert low[a, k] - 1e-8 <= VT[a, k] <= mod[2].sum() + 1e-8
assert total_backward == 0
mean = VT.mean(axis=0)
spread = VT.std(axis=0, ddof=1)


def secant(i, j):
    each = (VT[:, j] - VT[:, i])/(lengths[j] - lengths[i])
    return each.mean(), each.std(ddof=1)/np.sqrt(samples)


slope_a, error_a = secant(1, 2)
slope_b, error_b = secant(2, 3)
slope, slope_error = secant(1, 3)
assert abs(slope_b/slope_a - 1) < 0.15
kmin = models[40][2][1:-1].min()
assert kmin - 0.5 < slope < models[40][2][20]

# Current on either side of the threshold for one array of 20 islands
mod = models[20]
q = offsets[0, -20:]
VT_one = VT[0, 2]
drop = drops_from_charges(mod, q, 0.98*VT_one)
below, _, below_hops, _ = kmc(mod, drop, np.zeros(21, int), rng, 50000)
assert below == "static"
drop = drops_from_charges(mod, q, 1.02*VT_one)
assert kmc(mod, drop, np.zeros(21, int), rng, 5000)[0] == "running"
m = np.zeros(21, int)
above, elapsed, _, _ = kmc(mod, drop, m, rng, 15000)
current_above = m.mean()/elapsed
assert above == "running" and current_above > 0

Cg = 100e-18
unit_mV = 1e3*constants.e/Cg
r = (1 + 2*c - np.sqrt(1 + 4*c))/(2*c)
print(f"junction capacitance c = {c:.2f} Cg")
print(f"decay factor of potential per island r = {r:.5f}")
print(f"kappa, end junction = {models[40][2][0]:.5f} e/Cg")
print(f"kappa, middle junction = {models[40][2][20]:.5f} e/Cg")
print(f"kappa, smallest interior = {kmin:.5f} e/Cg")
print(f"largest hop-energy error = {energy_error:.1e} e^2/Cg")
print(f"drop error after {update_hops} updates = {update_error:.1e} e/Cg")
print(f"two islands: offsets {q2[0]:.1f}, {q2[1]:.1f} e; V = {V2:.1f} e/Cg")
print(f"  master-equation current = {current_master:.5f} e/(R Cg)")
print(f"  Monte Carlo current     = {current_kmc:.5f} e/(R Cg)")
print(f"threshold error vs enumeration = {enumeration_error:.1e} e/Cg")
print(f"threshold error vs c=0 formula = {zero_c_error:.1e} e/Cg")
print(f"c=0, N=40, {many.size} samples: mean = {many.mean():.3f} e/Cg")
print(f"c=0, N=40: variance = {many.var():.3f} (e/Cg)^2")
print(f"clean array N=4: V_T = {clean[0]:.6f} e/Cg")
print(f"clean array N=8: V_T = {clean[1]:.6f} e/Cg")
print(f"disordered arrays, c = {c:.2f}, samples = {samples}")
for k, n in enumerate(lengths):
    print(f"N={n}: mean V_T = {mean[k]:.3f} e/Cg")
    print(f"  standard error = {spread[k]/np.sqrt(samples):.3f} e/Cg")
    print(f"  sample spread = {spread[k]:.3f} e/Cg")
    print(f"  mean lower bound = {low[:, k].mean():.3f} e/Cg")
    print(f"  upper bound = {models[n][2].sum():.3f} e/Cg")
    print(f"  mean hops in search = {hops[:, k].mean():.0f}")
print(f"backward hops in all voltage ramps = {total_backward}")
print(f"slope N=10 to 20 = {slope_a:.4f} +- {error_a:.4f} e/Cg per island")
print(f"slope N=20 to 40 = {slope_b:.4f} +- {error_b:.4f} e/Cg per island")
print(f"slope N=10 to 40 = {slope:.4f} +- {slope_error:.4f} e/Cg per island")
print(f"slope of lower bound = {kmin - 0.5:.4f} e/Cg per island")
print(f"one array, N=20: V_T = {VT_one:.4f} e/Cg")
print(f"  at 0.98 V_T: static after {below_hops} hops")
print(f"  at 1.02 V_T: current = {current_above:.5f} e/(R Cg)")
print(f"for Cg = {Cg*1e18:.0f} aF: e/Cg = {unit_mV:.4f} mV")
print(f"  slope N=10 to 40 = {slope*unit_mV:.3f} mV per island")
print(f"  mean V_T at N=40 = {mean[3]*unit_mV:.2f} mV")
print("tests ok")
```

Running it gives:

```
junction capacitance c = 0.10 Cg
decay factor of potential per island r = 0.08392
kappa, end junction = 0.41960 e/Cg
kappa, middle junction = 0.77423 e/Cg
kappa, smallest interior = 0.77173 e/Cg
largest hop-energy error = 1.3e-15 e^2/Cg
drop error after 20000 updates = 2.1e-13 e/Cg
two islands: offsets 0.2, -0.3 e; V = 2.5 e/Cg
  master-equation current = 0.39642 e/(R Cg)
  Monte Carlo current     = 0.39755 e/(R Cg)
threshold error vs enumeration = 2.2e-16 e/Cg
threshold error vs c=0 formula = 0.0e+00 e/Cg
c=0, N=40, 40000 samples: mean = 19.996 e/Cg
c=0, N=40: variance = 3.336 (e/Cg)^2
clean array N=4: V_T = 0.458040 e/Cg
clean array N=8: V_T = 0.458040 e/Cg
disordered arrays, c = 0.10, samples = 50
N=5: mean V_T = 1.723 e/Cg
  standard error = 0.076 e/Cg
  sample spread = 0.535 e/Cg
  mean lower bound = 0.457 e/Cg
  upper bound = 3.931 e/Cg
  mean hops in search = 13
N=10: mean V_T = 3.727 e/Cg
  standard error = 0.086 e/Cg
  sample spread = 0.607 e/Cg
  mean lower bound = 1.970 e/Cg
  upper bound = 7.802 e/Cg
  mean hops in search = 71
N=20: mean V_T = 7.098 e/Cg
  standard error = 0.151 e/Cg
  sample spread = 1.067 e/Cg
  mean lower bound = 4.394 e/Cg
  upper bound = 15.545 e/Cg
  mean hops in search = 497
N=40: mean V_T = 14.218 e/Cg
  standard error = 0.238 e/Cg
  sample spread = 1.683 e/Cg
  mean lower bound = 9.814 e/Cg
  upper bound = 31.029 e/Cg
  mean hops in search = 3828
backward hops in all voltage ramps = 0
slope N=10 to 20 = 0.3371 +- 0.0108 e/Cg per island
slope N=20 to 40 = 0.3560 +- 0.0078 e/Cg per island
slope N=10 to 40 = 0.3497 +- 0.0068 e/Cg per island
slope of lower bound = 0.2717 e/Cg per island
one array, N=20: V_T = 7.6241 e/Cg
  at 0.98 V_T: static after 550 hops
  at 1.02 V_T: current = 0.00556 e/(R Cg)
for Cg = 100 aF: e/Cg = 1.6022 mV
  slope N=10 to 40 = 0.560 mV per island
  mean V_T at N=40 = 22.78 mV
tests ok
```
